Misfit dislocation spacing for fully relaxed Ge on Si(001)

**Problem**

A germanium film grows on a thick silicon (001) substrate. The cubic lattice constants at room temperature are a_Si = 0.5431 nm and a_Ge = 0.5658 nm. The misfit is relieved by edge dislocations that lie in the interface along [110] and [1-10], with a Burgers vector of length 0.384 nm in the interface plane, perpendicular to the line.

(a) Find the misfit, and the strain of a film that has no dislocations.

(b) Show that, to first order in the misfit, full relaxation requires a dislocation spacing of about 9.2 nm.

(c) Repeat the calculation without expanding in the misfit. What strain would remain in the film if the actual spacing were the value found in (b)?

(d) Why are two sets of lines needed, and what changes if the dislocations are of the 60-degree type?

(e) Estimate how the spacing changes if some silicon is mixed into the film, if a little compression remains, or if relaxation takes place at the growth temperature.

**Solution**

**Setting and conventions**

The substrate is taken as rigid, so its lateral lattice spacing is unchanged by the film. "Fully relaxed" means that the mean in-plane spacing of the film equals that of free germanium. Close to each dislocation the strain varies from place to place; the calculation concerns the average. Spacings are measured along the substrate, perpendicular to the dislocation lines.

The shortest lattice translation in the (001) plane of a diamond-structure crystal is (a/2)<110>, whose length is

d = (a/2)√(1² + 1²) = a/√2.

Seen along [110], the crystal is a row of identical units that repeat with this period along [1-10]. Each unit will be called a column. For the two materials,

d_Si = 0.5431/√2 = 0.3840 nm,
d_Ge = 0.5658/√2 = 0.4001 nm.

The first value is the given Burgers length, so b = d_Si. An edge dislocation with this Burgers vector changes the number of columns by one. Because germanium has the larger spacing, the film must lose columns: at each dislocation one substrate column has no partner in the film.

**(a) Misfit and coherent strain**

The misfit referred to the substrate is

f = (d_Ge − d_Si)/d_Si = (a_Ge − a_Si)/a_Si = 0.0227/0.5431 = 4.180 %.

The factor √2 cancels, so either pair of lengths may be used.

A film without dislocations is coherent: each of its columns sits on a substrate column and has the spacing d_Si. Its elastic strain must be measured from its own natural spacing d_Ge:

ε_coh = (d_Si − d_Ge)/d_Ge = d_Si/d_Ge − 1.

Since d_Ge = d_Si(1 + f),

ε_coh = 1/(1 + f) − 1 = −f/(1 + f) = −4.012 %.

The minus sign denotes compression. The numbers 4.180 % and 4.012 % describe the same mismatch, divided by different reference lengths. Their difference is of second order in f, and it matters in part (c).

**(b) Spacing to first order**

Let the dislocations have mean spacing S. A substrate length S contains S/d_Si substrate columns. The film above it has one column fewer, S/d_Si − 1. Its mean column spacing is therefore

d_film = S/(S/d_Si − 1).

Dividing numerator and denominator by S/d_Si, and using b = d_Si, gives

d_film = d_Si/(1 − b/S).

The fractional increase over the coherent spacing is

d_film/d_Si − 1 = 1/(1 − b/S) − 1 = (b/S)/(1 − b/S).

When b/S is small, the denominator may be replaced by 1. The dislocations then lengthen the film by the fraction b/S: one length b is gained in each distance S. Full relaxation requires an increase equal to f, so

b/S₀ = f,
S₀ = b/f = 0.3840 nm/0.04180 = 9.19 nm.

This is the required spacing of about 9.2 nm. The subscript marks it as the first-order value. It becomes infinite as f → 0, as it should, because matched lattices need no misfit dislocations.

**(c) Spacing without the expansion**

Keep the denominator and set the increase equal to f:

(b/S)/(1 − b/S) = f.

Multiply by 1 − b/S and collect the terms in b/S:

b/S = f − f(b/S),
(1 + f)(b/S) = f.

Hence

S = b(1 + f)/f = b/f + b = S₀ + b.

The correction is one Burgers length:

S = 9.188 nm + 0.384 nm = 9.572 nm.

The relative change from S₀ is f, about 4.2 %. The statement that full relaxation "requires 9.2 nm" is thus a first-order statement. For the given lattice constants, the full count on a fixed substrate gives 9.57 nm.

The same result follows from counting over a long substrate length L. A coherent film has L/d_Si columns and a relaxed film has L/d_Ge. The difference is the number of dislocations, L/S:

1/S = 1/d_Si − 1/d_Ge,
S = d_Si d_Ge/(d_Ge − d_Si).

This is the vernier formula for two rulers with different divisions. One period contains

S/d_Ge = d_Si/(d_Ge − d_Si) = 1/f = 23.925

germanium columns and 24.925 silicon columns. The first-order value S₀ = d_Si/f is the length of 23.925 silicon columns. It is the length those film columns occupied while they were coherent; after relaxation they occupy 9.57 nm. The numbers are not integers because they are averages. Individual dislocations are separated by whole numbers of columns, and a mixture of separations can give the required mean.

A direct search shows the same thing. Take 26000 substrate columns, a length of 9984.8 nm, and remove m columns from the film. With the remaining columns evenly spaced, the elastic energy is proportional to their number times the square of their strain. Evaluating this for successive integers m puts the minimum at m = 1043, so the mean spacing is

9984.8 nm/1043 = 9.573 nm.

This agrees with the formula to within the rounding to a whole number of columns.

Now suppose that the actual spacing is S₀. Then b/S₀ = f, and the mean film spacing from part (b) is

d_film = d_Si/(1 − f).

Relative to free germanium, the remaining strain is

ε = d_film/d_Ge − 1
  = 1/[(1 − f)(1 + f)] − 1
  = 1/(1 − f²) − 1
  = f²/(1 − f²).

With f = 0.04180 this is +0.175 %. The positive sign means tension: lines 9.19 nm apart remove slightly too many columns. The error is small beside the original compression of 4.012 %, which explains why the first-order estimate is useful even though its spacing is 4 % too short.

The opposite case checks the signs. For a silicon film on a thick germanium substrate, the film has the smaller spacing and must gain columns. The counting formula becomes

1/S = 1/d_film − 1/d_sub.

Write d_film = d_sub(1 + f), where f is now negative, and b = d_sub. Then

1/S = (1/b)[1/(1 + f) − 1] = |f|/[b(1 + f)],
S = b(1 + f)/|f| = b/|f| − b.

Here b = 0.4001 nm and |f| = 4.012 %, so S = 9.97 − 0.40 = 9.57 nm. Exchanging film and substrate leaves the vernier period unchanged, although the first-order estimate changes from 9.19 to 9.97 nm. The two estimates lie on opposite sides of the full result.

**(d) Two directions and two types of dislocation**

A set of lines along [110] has its Burgers vectors along [1-10]. It changes the number of columns along [1-10] and leaves the number along [110] unchanged. One set therefore relieves the misfit in one direction and leaves the other strained. The second set, with lines along [1-10] and Burgers vectors along [110], relieves the remaining direction. The (001) surface has the same misfit in both directions, so each set needs the same mean spacing.

For each set, the number of lines crossed per unit length is

1/S = 1/(9.572 × 10⁻⁷ cm) = 1.045 × 10⁶ per cm.

This is a line count along the interface. It must not be confused with the number of threading dislocations per unit area of the film, which this calculation does not determine.

A 60-degree dislocation along [110] can have the Burgers vector (a_Si/2)[101]. The cosine of its angle with the line is

[101]·[110]/(√2 √2) = 1/2,

which gives the name. The part that relieves misfit is the component in the interface, perpendicular to the line. The unit vector in that direction is [1-10]/√2, so

b_rel = (a_Si/2)[101]·[1-10]/√2 = a_Si/(2√2) = b/2 = 0.1920 nm.

The full Burgers vector still has length b. Its remaining components, one along the line and one normal to the interface, do not lengthen the film across the line.

Each such dislocation does half the work of an edge dislocation, so twice as many are needed. If all have relieving components of the same sign, the spacing is

S₆₀ = S/2 = 4.79 nm,

or 4.59 nm in the first-order estimate. For a mixture, S is multiplied by the mean of b_rel/b. If half of the lines are of each type, that mean is 0.75 and the spacing is about 7.2 nm. The value 9.57 nm thus belongs to a network made up of edge dislocations alone.

**(e) Changes in composition, strain and temperature**

The counting formula still applies if d_Ge is replaced by the actual mean spacing of the film and d_Si by the actual spacing of the substrate, which changes only in the last case. In each case below the dislocations are pure edge, and the other conditions are held fixed.

*Silicon in the film.* Suppose that 10 % of the film atoms are silicon, and interpolate the lattice constant linearly between the two elements. The difference in column spacing falls from 0.01605 nm to 0.9 × 0.01605 = 0.01445 nm. The film spacing is 0.3985 nm, and

S = 0.3985 × 0.3840/0.01445 ≈ 10.6 nm.

Mixing reduces the misfit, so fewer dislocations are required. This shift is larger than the difference between the first-order and full results.

*Compression left in the film.* If the film keeps a strain ε relative to free germanium, its spacing is d_Ge(1 + ε). For ε = −0.1 %, the counting formula gives S = 9.81 nm, an increase of about 0.23 nm. The sensitivity is high because S depends on a small difference between two nearly equal spacings.

Some compression is expected in a film of finite thickness at equilibrium. The mean elastic energy is proportional to ε², so the energy saved by adding one more dislocation tends to zero as ε → 0. The dislocation itself has a positive energy cost. Adding lines therefore stops paying before the mean strain vanishes. In a sufficiently thin film even the first line may not pay, and the film stays coherent. The spacing calculated here is what full relaxation would require; it does not establish that full relaxation occurs.

*Growth temperature.* Use rough mean expansion coefficients of 7 × 10⁻⁶ per K for germanium and 4 × 10⁻⁶ per K for silicon, and let the film relax 600 K above room temperature. Germanium expands more, so the misfit rises. Multiplying each column spacing by its own expansion factor, 1.0042 for Ge and 1.0024 for Si, gives

S_hot = 9.20 nm.

The agreement with the answer to (b) is accidental. Part (b) neglected a term of relative size f ≈ 4 %; here a thermal change in the misfit happens to shift the spacing by a similar amount.

If the number of dislocations stays fixed during cooling, the film must follow the contraction of the silicon. Free germanium would contract more, so the film ends in tension. To first order in the expansions,

ε ≈ (7 − 4) × 10⁻⁶ × 600 = 0.18 %.

**Comparison with real films**

The lattice constants are those of the real materials, and a temperature 600 K above room temperature is a plausible growth or annealing condition. Relaxed germanium films on silicon are used in photodetectors, and a small tensile strain, roughly 0.2 %, has been measured in such films. Its sign and size are consistent with the cooling estimate, although the expansion coefficients used here are rough.

For the amounts of intermixing, residual strain and heating used in part (e), the assumption with the greatest effect on the spacing is that all dislocations are pure edge. Real interfaces may also contain 60-degree dislocations, and a network made up of these alone would halve the spacing. Intermixing acts in the other direction, and its effect grows with the silicon content: in a film that is half silicon, the spacing would be about twice as large. Rounding of the given lattice constants matters less: moving each by half a unit in its last digit places S between 9.53 and 9.61 nm.

For pure germanium, full relaxation at room temperature and edge dislocations alone, the answer is therefore 9.2 nm to first order in the misfit and 9.57 nm from the full count.

Values computed for the example and the checks

```
Si lattice constant: 0.5431 nm
Ge lattice constant: 0.5658 nm
lattice constant difference: 0.0227 nm
Si column spacing = Burgers length b: 0.3840 nm
Ge column spacing: 0.4001 nm
column spacing difference: 0.01605 nm
misfit f referred to Si: 4.180 %
coherent film strain referred to Ge: -4.012 %
first-order spacing b/f: 9.188 nm
exact spacing on fixed substrate: 9.572 nm
ratio exact / first-order: 1.0418
Ge columns per exact period: 23.925
Si columns per exact period: 24.925
search: substrate columns: 26000
search: substrate length: 9984.8 nm
search: film columns removed at least energy: 1043
search: mean spacing: 9.573 nm
registry walk: mean spacing: 9.572 nm
strain left at first-order spacing: 0.1750 %
same strain from formula: 0.1750 %
line density per array, exact: 1.045e+06 per cm
60-degree edge component: 0.1920 nm
60-degree exact spacing: 4.786 nm
60-degree first-order spacing: 4.594 nm
Si fraction mixed into film: 10 %
spacing with mixed film: 10.593 nm
compression left in film: 0.1 %
spacing with that compression: 9.807 nm
rough mean expansion coefficient Ge: 7.0e-06 per K
rough mean expansion coefficient Si: 4.0e-06 per K
growth temperature above room: 600 K
spacing for full relaxation when hot: 9.200 nm
tensile strain after cooling: 0.180 %
lowest spacing from input rounding: 9.530 nm
highest spacing from input rounding: 9.614 nm
```
